# Zero-field mobility of a hopping chain with Gaussian site energies: a program that tests the result

```python
"""
Zero-field mobility of one carrier on a chain with independent Gaussian site
energies (standard deviation sigma, s = sigma/kT), nearest-neighbour hops.
Result under test, relative to the ordered chain mu0 = e a^2 w0 / kT:
  trap-type rates  w0 exp(E_i/kT)             ->  exp(-s^2/2)
  symmetric rates  w0 exp(-(E_j - E_i)/2kT)   ->  exp(-3 s^2/4)
Energies inside functions are in units of kT, lengths in units of the spacing a,
rates in units of w0; f = e F a / kT is the reduced field.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import ndtr

rng = np.random.default_rng(12345)

# ---------- rate laws: rate from energy u to energy v ----------
def trap(u, v):
    return np.exp(u + 0 * v)

def symmetric(u, v):
    return np.exp((u - v) / 2)

def miller_abrahams(u, v):
    return np.exp(-np.maximum(v - u, 0))

def marcus(lam):
    """Marcus rate, scaled to 1 at equal energies; lam = lambda/kT."""
    return lambda u, v: np.exp((u - v) / 2 - (u - v) ** 2 / (4 * lam))

def raised_trap(top):
    """Trap rate whose barrier top rises with any site lying above it."""
    return lambda u, v: np.exp(u - np.maximum(0, np.maximum(u, v) - top))

# ---------- master equation on a ring ----------
def ring_rates(energy, law, field, bond):
    following = np.roll(energy, -1)
    right = bond * law(energy, following) * np.exp(field / 2)
    left = np.roll(bond * law(following, energy), 1) * np.exp(-field / 2)
    return right, left

def ring_velocity(energy, law, field, bond):
    """Drift velocity from the steady state, site 0 used as reference."""
    right, left = ring_rates(energy, law, field, bond)
    n = len(energy)
    band = np.zeros((3, n - 1))
    band[0, 1:] = left[2:]
    band[1] = -(right + left)[1:]
    band[2, :-1] = right[1:-1]
    source = np.zeros(n - 1)
    source[0] -= right[0]
    source[-1] -= left[0]
    prob = np.concatenate(([1.0], solve_banded((1, 1), band, source)))
    return np.sum(prob * (right - left)) / np.sum(prob)

def ring_diffusion(energy, law, bond, phase=1e-3):
    """Diffusion constant from the decay rate of a long-wave density ripple."""
    right, left = ring_rates(energy, law, 0.0, bond)
    n = len(energy)
    gen = np.zeros((n, n), complex)
    for i in range(n):
        gen[(i + 1) % n, i] += right[i] * np.exp(1j * phase)
        gen[(i - 1) % n, i] += left[i] * np.exp(-1j * phase)
        gen[i, i] -= right[i] + left[i]
    return -np.max(np.linalg.eigvals(gen).real) / phase ** 2

def series_formula(energy, law, bond):
    weight = np.exp(-energy)
    conductance = weight * bond * law(energy, np.roll(energy, -1))
    return 1 / (weight.mean() * (1 / conductance).mean())

worst_mu = worst_diff = 0.0
for law in (trap, symmetric, miller_abrahams, marcus(10.0), raised_trap(1.0)):
    for _ in range(4):
        e_ring = 1.5 * rng.standard_normal(8)
        w_ring = np.exp(0.5 * rng.standard_normal(8))
        predicted = series_formula(e_ring, law, w_ring)
        h = 1e-4
        response = (ring_velocity(e_ring, law, h, w_ring)
                    - ring_velocity(e_ring, law, -h, w_ring)) / (2 * h)
        spread = ring_diffusion(e_ring, law, w_ring)
        worst_mu = max(worst_mu, abs(response / predicted - 1))
        worst_diff = max(worst_diff, abs(spread / predicted - 1))
assert worst_mu < 1e-5
assert worst_diff < 2e-3   # finite phase and eigenvalue rounding

# ---------- long random rings at finite field ----------
def velocity_trap(s, f):
    return 2 * np.sinh(f / 2) * np.exp(-s ** 2 / 2)

def velocity_symmetric(s, f):
    screen = np.exp(-f) + (1 - np.exp(-f)) * np.exp(-s ** 2 / 2)
    return 2 * np.sinh(f / 2) * np.exp(-0.75 * s ** 2) / screen

s_long, n_long = 1.5, 400000
e_long = s_long * rng.standard_normal(n_long)
long_rows = []
for f in (0.02, 0.3, 1.0):
    vt = ring_velocity(e_long, trap, f, np.ones(n_long))
    vs = ring_velocity(e_long, symmetric, f, np.ones(n_long))
    long_rows.append((f, vt / f, velocity_trap(s_long, f) / f,
                      vs / f, velocity_symmetric(s_long, f) / f))
    # 3 percent covers the sampling noise of one random chain
    assert abs(vt / velocity_trap(s_long, f) - 1) < 0.03
    assert abs(vs / velocity_symmetric(s_long, f) - 1) < 0.03

# ---------- Gaussian averages by direct quadrature ----------
grid = np.linspace(-10, 10, 801)
step = grid[1] - grid[0]
density = np.exp(-grid ** 2 / 2) / np.sqrt(2 * np.pi) * step
X, Y = np.meshgrid(grid, grid, indexing="ij")

def pair_density(rho=0.0):
    q = (X ** 2 - 2 * rho * X * Y + Y ** 2) / (2 * (1 - rho ** 2))
    return np.exp(-q) * step ** 2 / (2 * np.pi * np.sqrt(1 - rho ** 2))

def factor(law, s, rho=0.0):
    mean_weight = np.sum(density * np.exp(-s * grid))
    resistance = np.exp(s * X) / law(s * X, s * Y)
    return 1 / (mean_weight * np.sum(pair_density(rho) * resistance))

for s in (0.5, 1.0, 2.0, 2.5):
    assert abs(factor(trap, s) / np.exp(-s ** 2 / 2) - 1) < 1e-8
    assert abs(factor(symmetric, s) / np.exp(-0.75 * s ** 2) - 1) < 1e-8
    ma = np.exp(-s ** 2) / (2 * ndtr(s / np.sqrt(2)))
    assert abs(factor(miller_abrahams, s) / ma - 1) < 1e-3  # kink on grid

# ---------- worked example ----------
a_nm, sigma, temp, w0 = 0.35, 0.05, 300.0, 1e12
lam, rho, field_MVcm, length_um = 0.30, 0.3, 0.1, 1.0
attempt, log_spread, second, filling = 1e13, 0.5, 0.01, 1e-4
k_eV = const.k / const.e
kT = k_eV * temp
s = sigma / kT
mu0 = (a_nm * 1e-7) ** 2 * w0 / kT
trap_factor, sym_factor = np.exp(-s ** 2 / 2), np.exp(-0.75 * s ** 2)

boltz = density * np.exp(-s * grid)
mean_energy = sigma * np.sum(boltz * grid) / np.sum(boltz)
assert abs(mean_energy / (-sigma ** 2 / kT) - 1) < 1e-8

def activation(law):
    """Minus slope of ln(factor) against 1/kT, by central difference."""
    b, d = 1 / kT, 1e-3 / kT
    return -(np.log(factor(law, sigma * (b + d)))
             - np.log(factor(law, sigma * (b - d)))) / (2 * d)

act_trap, act_sym = activation(trap), activation(symmetric)
assert abs(act_trap / (sigma ** 2 / kT) - 1) < 1e-5
assert abs(act_sym / (1.5 * sigma ** 2 / kT) - 1) < 1e-5

temperature_rows = []
for t in (250.0, 300.0, 350.0):
    kt = k_eV * t
    st = sigma / kt
    bend = factor(marcus(lam / kt), st) / factor(symmetric, st)
    assert abs(bend / np.sqrt(1 - sigma ** 2 / (lam * kt)) - 1) < 1e-6
    temperature_rows.append((t, st, factor(trap, st), factor(symmetric, st), bend))

# field, correlation, bond spread, raised barrier
f_ex = field_MVcm * 1e6 * a_nm * 1e-7 / kT
field_trap = velocity_trap(s, f_ex) / f_ex / trap_factor
field_sym = velocity_symmetric(s, f_ex) / f_ex / sym_factor
corr_ratio = factor(symmetric, s, rho) / sym_factor
assert abs(corr_ratio / np.exp(-rho * s ** 2 / 4) - 1) < 1e-7
assert abs(factor(trap, s, rho) / trap_factor - 1) < 1e-7
bond_ratio = 1 / np.sum(density * np.exp(-log_spread * grid))
assert abs(bond_ratio / np.exp(-log_spread ** 2 / 2) - 1) < 1e-8
top = np.log(attempt / w0)
above_top = ndtr(-top / s)
raised_ratio = factor(raised_trap(top), s) / trap_factor

# site filling, mean-field resistor estimate for symmetric rates
def occupation(log_z):
    return 1 / (1 + np.exp(s * grid - log_z))

log_z = brentq(lambda q: np.sum(density * occupation(q)) - filling, -40, 5,
               xtol=1e-13)
occ = occupation(log_z)
empty = 1 / (1 + np.exp(log_z - s * grid))
flow = symmetric(s * X, s * Y) * occ[:, None] * empty[None, :]
fill_factor = 1 / (filling * np.sum(pair_density() / flow))
z = np.exp(log_z)
closed_fill = z * np.exp(-s ** 2 / 4) / (filling * (1 + z) ** 2)
assert abs(fill_factor / closed_fill - 1) < 1e-6

# second-neighbour hops: resistor network on a ring
def network_conductance(energy, law, eps):
    n = len(energy)
    site = np.arange(n)
    g, hop, rows, cols, vals = [], [], [], [], []
    for d, strength in ((1, 1.0), (2, eps)):
        if strength == 0:
            continue
        other = (site + d) % n
        offset = len(g) * n
        g.append(strength * np.exp(-energy) * law(energy, energy[other]))
        hop.append(np.full(n, float(d)))
        rows += [site + offset, site + offset]
        cols += [site, other]
        vals += [-np.ones(n), np.ones(n)]
    g, hop = np.concatenate(g), np.concatenate(hop)
    diff = coo_matrix((np.concatenate(vals),
                       (np.concatenate(rows), np.concatenate(cols))),
                      shape=(len(g), n)).tocsc()[:, 1:]
    matrix = (diff.T @ diags(g) @ diff).tocsc()
    potential = spsolve(matrix, -(diff.T @ (g * hop)))
    return np.sum(g * (hop + diff @ potential) ** 2) / n

e_net = s * rng.standard_normal(20000)
plain = network_conductance(e_net, symmetric, 0.0)
series = series_formula(e_net, symmetric, np.ones(len(e_net)))
assert abs(plain / np.exp(-e_net).mean() / series - 1) < 1e-5
second_sym = network_conductance(e_net, symmetric, second) / plain
second_trap = (network_conductance(e_net, trap, second)
               / network_conductance(e_net, trap, 0.0))
assert abs(second_trap - (1 + 4 * second)) < 1e-5

# sample-to-sample scatter of finite rings
def sampled_scatter(s_val, n, samples):
    out = []
    for _ in range(samples):
        e = s_val * rng.standard_normal(n)
        p_mean = np.exp(-e).mean()
        half = np.exp(e / 2)
        r_mean = (half * np.roll(half, -1)).mean()
        out.append((1 / p_mean, 1 / (p_mean * r_mean)))
    out = np.array(out)
    return out.std(axis=0) / out.mean(axis=0)

def predicted_scatter(s_val, n):
    q = s_val ** 2
    v_trap = np.expm1(q)
    v_sym = (v_trap + np.expm1(q / 2) + 2 * np.expm1(q / 4)
             + 4 * np.expm1(-q / 2))
    return np.sqrt(np.array([v_trap, v_sym]) / n)

check_scatter = sampled_scatter(1.0, 2000, 3000)
# 3000 samples fix a standard deviation to about 1.3 percent
assert np.all(abs(check_scatter / predicted_scatter(1.0, 2000) - 1) < 0.06)
n_column = int(round(length_um * 1e3 / a_nm))
column_sampled = sampled_scatter(s, n_column, 2000)
column_predicted = predicted_scatter(s, n_column)

# ---------- output ----------
print(f"small rings, worst relative error, mobility: {worst_mu:.1e}")
print(f"small rings, worst relative error, diffusion: {worst_diff:.1e}")
print(f"long ring: s = {s_long}, sites = {n_long}")
for f, vt, ft, vs, fs in long_rows:
    print(f" f={f:.2f} mu/mu0 trap {vt:.4f} (formula {ft:.4f}),"
          f" symmetric {vs:.4f} (formula {fs:.4f})")
print(f" f->0 formula: trap {np.exp(-s_long**2/2):.4f},"
      f" symmetric {np.exp(-0.75*s_long**2):.4f}")
print(f"spacing a = {a_nm} nm, sigma = {sigma} eV, T = {temp:.0f} K")
print(f"w0 = {w0:.1e} 1/s, kT = {kT:.5f} eV")
print(f"s = {s:.4f}, s^2 = {s**2:.4f}")
print(f"ordered-chain mobility mu0 = {mu0:.5f} cm2/Vs")
print(f"trap factor = {trap_factor:.4f}, mobility = {mu0*trap_factor:.3e} cm2/Vs")
print(f"symmetric factor = {sym_factor:.4f}, mobility = {mu0*sym_factor:.3e} cm2/Vs")
print(f"Miller-Abrahams factor = {factor(miller_abrahams, s):.4f}")
print(f"equilibrium mean energy = {mean_energy:.4f} eV")
print(f"disorder activation energy: trap {act_trap:.4f} eV, symmetric {act_sym:.4f} eV")
for t, st, ft, fs, bend in temperature_rows:
    print(f" T={t:.0f} K: s={st:.3f}, trap {ft:.4f}, symmetric {fs:.4f},"
          f" Marcus/symmetric {bend:.3f}")
print("Neglected effects, as ratio to the zero-field result at 300 K:")
print(f" field {field_MVcm} MV/cm, f = {f_ex:.4f}: trap {field_trap:.4f},"
      f" symmetric {field_sym:.4f}")
print(f" Marcus, lambda = {lam} eV: sigma^2/(lambda kT) = {sigma**2/(lam*kT):.3f}")
print(f" Marcus validity limit: T > {sigma**2/(lam*k_eV):.1f} K")
print(f" neighbour correlation {rho}: symmetric {corr_ratio:.3f}")
print(f" spread of ln(bond rate) {log_spread}: both laws {bond_ratio:.3f}")
print(f" second-neighbour rate {second} w0: trap {second_trap:.3f},"
      f" symmetric {second_sym:.3f}")
print(f" filling {filling:.0e} carriers per site: symmetric"
      f" {fill_factor/sym_factor:.4f}")
print(f" attempt rate {attempt:.0e} 1/s: barrier top {top*kT:.4f} eV above mean")
print(f" share of sites above top {above_top:.3f}, trap ratio {raised_ratio:.3f}")
print(f"column {length_um} um = {n_column} sites, relative scatter of mobility:")
print(f" trap: sampled {column_sampled[0]:.3f}, large-N formula {column_predicted[0]:.3f}")
print(f" symmetric: sampled {column_sampled[1]:.3f},"
      f" large-N formula {column_predicted[1]:.3f}")
print(f"hbar w0 / kT = {const.hbar*w0/(const.k*temp):.4f}")
print("success")
```

Output:

```
small rings, worst relative error, mobility: 1.9e-08
small rings, worst relative error, diffusion: 4.9e-06
long ring: s = 1.5, sites = 400000
 f=0.02 mu/mu0 trap 0.3267 (formula 0.3247), symmetric 0.1882 (formula 0.1875)
 f=0.30 mu/mu0 trap 0.3280 (formula 0.3259), symmetric 0.2267 (formula 0.2251)
 f=1.00 mu/mu0 trap 0.3405 (formula 0.3383), symmetric 0.3391 (formula 0.3364)
 f->0 formula: trap 0.3247, symmetric 0.1850
spacing a = 0.35 nm, sigma = 0.05 eV, T = 300 K
w0 = 1.0e+12 1/s, kT = 0.02585 eV
s = 1.9341, s^2 = 3.7407
ordered-chain mobility mu0 = 0.04739 cm2/Vs
trap factor = 0.1541, mobility = 7.301e-03 cm2/Vs
symmetric factor = 0.0605, mobility = 2.866e-03 cm2/Vs
Miller-Abrahams factor = 0.0130
equilibrium mean energy = -0.0967 eV
disorder activation energy: trap 0.0967 eV, symmetric 0.1451 eV
 T=250 K: s=2.321, trap 0.0677, symmetric 0.0176, Marcus/symmetric 0.783
 T=300 K: s=1.934, trap 0.1541, symmetric 0.0605, Marcus/symmetric 0.823
 T=350 K: s=1.658, trap 0.2531, symmetric 0.1273, Marcus/symmetric 0.851
Neglected effects, as ratio to the zero-field result at 300 K:
 field 0.1 MV/cm, f = 0.1354: trap 1.0008, symmetric 1.1208
 Marcus, lambda = 0.3 eV: sigma^2/(lambda kT) = 0.322
 Marcus validity limit: T > 96.7 K
 neighbour correlation 0.3: symmetric 0.755
 spread of ln(bond rate) 0.5: both laws 0.882
 second-neighbour rate 0.01 w0: trap 1.040, symmetric 1.156
 filling 1e-04 carriers per site: symmetric 1.0039
 attempt rate 1e+13 1/s: barrier top 0.0595 eV above mean
 share of sites above top 0.117, trap ratio 0.570
column 1.0 um = 2857 sites, relative scatter of mobility:
 trap: sampled 0.106, large-N formula 0.120
 symmetric: sampled 0.115, large-N formula 0.127
hbar w0 / kT = 0.0255
success
```
